# Binding energy and mass of the Fröhlich polaron in three polar crystals: test program

```python
# Froehlich polaron: parabolic band mass m, LO energy hw, 1/eps* = 1/eps_inf - 1/eps_s.
# |V_q|^2 = e^2 hw/(2 eps_vac Vol eps* q^2), r_p = sqrt(hbar/2 m w),
# alpha = e^2/(8 pi eps_vac eps* r_p hw).  Reduced units hw = r_p = hbar^2/2m = 1.
# Under test: E(P) = P^2 - alpha asin(P)/P + O(alpha^2); leading-order N = alpha/(2 sqrt(1-P^2));
# binding = alpha + cE alpha^2; E(P)-E(0) = P^2 (1 - alpha/6 + cP alpha^2);
# binding >= alpha; leading-order cloud potential -2 alpha (1-exp(-r))/r; Pekar Gaussian -alpha^2/(3 pi);
# fourth order E4 = -sum V^2 V'^2 [1/(A^2 D) + 1/(A A' D)] + S N, with S = sum V^2/A,
# N = sum V^2/A^2, A = 1+q^2-2P.q, D = 2+Q^2-2P.Q, Q = q+q'.
import numpy as np
from math import pi, sqrt, factorial
from itertools import combinations_with_replacement
from scipy import constants as sc, sparse
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import erf
from scipy.sparse.linalg import eigsh

e, hbar, me, eps0, kB = sc.e, sc.hbar, sc.m_e, sc.epsilon_0, sc.k
Ry = sc.physical_constants['Rydberg constant times hc in eV'][0]
meV = 1e-3*e

def gl(n, a, b):
    x, w = np.polynomial.legendre.leggauss(n)
    return a + (b-a)*(x+1)/2, w*(b-a)/2

# ---- second order by radial-angular quadrature, q = tan(theta)
th, wt = gl(400, 0, pi/2)
q, wq = np.tan(th), wt/np.cos(th)**2
mu, wm = gl(40, -1, 1)
def moment(P, n):
    A = 1 + q[:, None]**2 - 2*P*q[:, None]*mu[None, :]
    return (2/pi)*np.sum(wq[:, None]*wm[None, :]/2/A**n)
for P in (0.2, 0.5, 0.8):
    assert abs(moment(P, 1) - np.arcsin(P)/P) < 1e-8
    assert abs(moment(P, 2) - 0.5/sqrt(1-P*P)) < 1e-8
h = 1e-2
s2 = (moment(h, 1) - moment(0, 1))/h**2
n2 = (moment(h, 2) - moment(0, 2))/h**2
assert abs(s2 - 1/6) < 1e-4 and abs(n2 - 1/4) < 1e-4

# ---- cloud potential by Fourier quadrature, and charge profile
for r in (0.3, 1.0, 4.0):
    v = quad(lambda x: np.sinc(x*r/pi)/(1+x*x), 0, 1)[0] \
        + quad(lambda x: 1/(x*r*(1+x*x)), 1, np.inf, weight='sin', wvar=r)[0]
    assert abs(2/pi*v - (1-np.exp(-r))/r) < 1e-7
pot = lambda r: (1-np.exp(-r))/r
inside = quad(lambda r: r*np.exp(-r), 0, 1)[0]
gauss_law = -(pot(1+1e-5) - pot(1-1e-5))/2e-5   # enclosed charge = r^2 * field at r = 1
assert abs(inside - gauss_law) < 1e-8 and abs(inside - (1-2/np.e)) < 1e-10
rmean = quad(lambda r: r*r*np.exp(-r), 0, np.inf)[0]

# ---- six-mode Fock-space model of H_P
qs = np.array([[0.7, 0, 0.3], [0.2, 1.1, -0.4], [-0.5, 0.4, 0.9]])
qs = np.vstack([qs, -qs]); vq = 1/np.linalg.norm(qs, axis=1); M = len(qs)
def fock(nmax):
    occ = [tuple(c.count(j) for j in range(M)) for n in range(nmax+1)
           for c in combinations_with_replacement(range(M), n)]
    idx = {o: i for i, o in enumerate(occ)}
    B = []
    for j in range(M):
        rr, cc, vv = [], [], []
        for i, o in enumerate(occ):
            if o[j]:
                rr.append(idx[o[:j] + (o[j]-1,) + o[j+1:]]); cc.append(i); vv.append(sqrt(o[j]))
        B.append(sparse.csr_matrix((vv, (rr, cc)), shape=(len(occ),)*2))
    return np.array(occ), B
def ham(occ, B, P, lam):
    H = sparse.diags(((P - occ @ qs)**2).sum(1) + occ.sum(1)).tocsr()
    for j in range(M):
        H = H + sqrt(lam)*vq[j]*(B[j] + B[j].T)
    return H
occ, B = fock(4)
for P in (np.zeros(3), np.array([0.3, 0.1, -0.2])):
    A = 1 + (qs**2).sum(1) - 2*qs @ P
    Q = qs[:, None] + qs[None]
    D = 2 + (Q**2).sum(2) - 2*Q @ P
    S, N = np.sum(vq**2/A), np.sum(vq**2/A**2)
    E4 = -np.sum(np.outer(vq**2, vq**2)*(1/A[:, None]**2 + 1/np.outer(A, A))/D) + S*N
    def resid(lam):
        return (np.linalg.eigvalsh(ham(occ, B, P, lam).toarray())[0] - P @ P + lam*S)/lam**2
    assert abs(2*resid(1e-3) - resid(2e-3) - E4) < 1e-4
    lam = 1e-4
    g = np.linalg.eigh(ham(occ, B, P, lam).toarray())[1][:, 0]
    assert abs(g**2 @ occ.sum(1)/(lam*N) - 1) < 2e-3
    for j in range(M):
        assert abs(g @ (B[j] @ g)/(-sqrt(lam)*vq[j]/A[j]) - 1) < 2e-3
occ, B = fock(8)
A = 1 + (qs**2).sum(1); lam = 2/np.sum(vq**2/A)     # second-order binding set to 2
H = ham(occ, B, np.zeros(3), lam)
fac = np.array([factorial(n) for n in range(9)], float)
coh = np.prod((-sqrt(lam)*vq/A)**occ/np.sqrt(fac[occ]), axis=1); coh /= np.linalg.norm(coh)
E_coh = coh @ (H @ coh)
E_toy = eigsh(H, k=1, which='SA', v0=coh)[0][0]
assert abs(E_coh + 2) < 1e-3 and E_toy < -2.0     # 1e-3 covers truncation at 8 phonons

# ---- fourth-order coefficients, momentum road (angle integrated in y = ln D)
a, b = q[:, None], q[None, :]
W = (4/pi**2)*np.outer(wq, wq)
Aa, Ab, Dm = 1+a*a, 1+b*b, 2+(a-b)**2
L = np.log1p(4*a*b/Dm)
cE_mom = np.sum(W*(1/Aa**2 + 1/(Aa*Ab))*L/(4*a*b)) - 0.5
T2 = 0.0
for t, w in zip(*gl(24, 0, 1)):
    D = Dm*np.exp(t*L); d = -a*b + Dm*np.expm1(t*L)/2
    aa, bb, DD = a*a/Aa**2, b*b/Ab**2, (D-2)/D**2
    ab, aD, bD = d/(Aa*Ab), (a*a+d)/(Aa*D), (b*b+d)/(Ab*D)
    rain = (6*aa + 2*DD + 4*aD)/Aa**2
    cros = 2*(aa + bb + DD + ab + aD + bD)/(Aa*Ab)
    T2 += w*np.sum(W*(2/3)*(rain + cros)*L/(4*a*b))
cP_mom = 1/3 - T2
# ---- imaginary-time road: 1/x = int exp(-x t) dt, Gaussian momentum integrals give
# I = asin(C/sqrt(AB))/(pi C); total time integrated out, simplex left
ph, wp = gl(300, 0, pi/2)
c = np.sin(ph)[:, None]**2; u = np.sin(ph)[None, :]**2; uc = np.cos(ph)[None, :]**2
oc = np.cos(ph)[:, None]**2
J = np.outer(wp*np.sin(2*ph), wp*np.sin(2*ph))*oc
u1, u3 = oc*u, oc*uc
def time_terms(A, Bt, gap):          # gap = A*Bt - c^2
    asn = np.arctan2(c, np.sqrt(gap)); tn = c/np.sqrt(gap)
    I0 = asn/(pi*c)
    I2 = (2/3)*((A+Bt)*tn/(2*pi*c) - A*Bt*(tn-asn)/(pi*c*c))
    return np.sum(J*I0/(1+c)**2), np.sum(J*I2*2/(1+c)**3)
one = np.ones_like(u1)
R0, R2 = time_terms(one, c*one, c*oc*one)
C0, C2 = time_terms(u1+c, c+u3, u1*c + u1*u3 + c*u3)
cE, cP = R0 + C0 - 0.5, 1/3 - R2 - C2
# tolerance: the ridge q = q' at large q is under-resolved on the momentum grid
assert abs(cE - cE_mom) < 2e-5 and abs(cP - cP_mom) < 2e-5
k2 = 1/36 - cP

# ---- Pekar Gaussian trial, psi ~ exp(-r^2/2s^2), from quadratures
def pekar(s, al):
    norm = quad(lambda x: x*x*np.exp(-x*x), 0, np.inf)[0]
    kin = quad(lambda x: x**4*np.exp(-x*x), 0, np.inf)[0]/norm/s**2
    return kin - 2*al/pi*quad(lambda x: np.exp(-x*x/2), 0, np.inf)[0]/s
for al in (3.0, 12.0):
    res = minimize_scalar(pekar, bounds=(0.05, 10), args=(al,), method='bounded',
                          options={'xatol': 1e-9})
    assert abs(res.fun + al**2/(3*pi)) < 1e-7 and abs(res.x - 3*sqrt(pi/2)/al) < 1e-4

print("Universal numbers (units hw = r_p = 1)")
print(f"Ry = {Ry:.4f} eV; hbar^2/2m_e = {hbar**2/(2*me*e)*1e20:.4f} eV A^2")
print(f"P^2 coefficient of S/alpha = {s2:.4f}, of N/alpha = {n2:.4f}")
print(f"two-phonon terms P=0: uncrossed {R0:.5f}, crossed {C0:.5f}")
print(f"two-phonon P^2 terms: uncrossed {R2:.5f}, crossed {C2:.5f}")
print(f"cE = {cE:.5f} (time), {cE_mom:.5f} (momentum)")
print(f"cP = {cP:.5f} (time), {cP_mom:.5f} (momentum)")
print(f"mass alpha^2 coefficient 1/36 - cP = {k2:.5f}; 1/36 = {1/36:.5f}")
print(f"leading-order cloud: charge fraction inside r_p = {inside:.4f}, mean radius = {rmean:.3f} r_p")
print(f"Pekar Gaussian beats -alpha above alpha = 3 pi = {3*pi:.3f}")
print(f"six-mode model, at most eight phonons: coherent {E_coh:.4f} hw, diagonalized {E_toy:.4f} hw")
print(f"q_D * a (fcc) = {(24*pi**2)**(1/3):.4f}")

def alpha_of(ei, es, hw, mb):
    return e*e/(8*pi*eps0*sqrt(hbar**2/(2*mb*me*hw*meV))*hw*meV)*(1/ei - 1/es)

rough = {'GaAs': (11, 13, 36, 0.067, 5.7), 'CdTe': (7.1, 10, 21, 0.090, 6.5),
         'LiF': (1.9, 9.0, 82, 0.85, 4.0)}
out = {}
for name, (ei, es, hw, mb, lat) in rough.items():
    inv = 1/ei - 1/es; m = mb*me; HW = hw*meV
    rp = sqrt(hbar**2/(2*m*HW)); al = alpha_of(ei, es, hw, mb)
    assert abs(al/(inv*sqrt(mb*Ry/(hw*1e-3))) - 1) < 1e-7
    V2 = lambda k: e*e*HW*inv/(2*eps0*k*k)          # volume times |V_q|^2
    s = 1e-9                                        # fixed Gaussian charge, width 1 nm
    field = e*e*inv/(8*pi*eps0*s*meV)*quad(
        lambda x: (erf(x) - 2*x/sqrt(pi)*np.exp(-x*x))**2/x**2, 0, np.inf)[0]
    modes = quad(lambda x: (x/s)**2*V2(x/s)*np.exp(-x*x/2)/(2*pi**2*s*HW*meV), 0, np.inf)[0]
    assert abs(field/modes - 1) < 1e-6
    f2 = lambda x: (x/s)**2*V2(x/s)/(2*pi**2*s*meV*(HW + (hbar*x/s)**2/(2*m)))
    assert abs(quad(f2, 0, np.inf)[0]/(al*hw) - 1) < 1e-6
    qD = (24*pi**2)**(1/3)/(lat*1e-10); cut = 2/pi*np.arctan(qD*rp)
    assert abs(quad(f2, 0, qD*s, limit=200)[0]/(al*hw*cut) - 1) < 1e-6
    dl = 1e-5
    si = np.log(alpha_of(ei*(1+dl), es, hw, mb)/alpha_of(ei*(1-dl), es, hw, mb))/(2*dl)
    ss = np.log(alpha_of(ei, es*(1+dl), hw, mb)/alpha_of(ei, es*(1-dl), hw, mb))/(2*dl)
    assert abs(si + es/(es-ei)) < 1e-5 and abs(ss - ei/(es-ei)) < 1e-5
    ms = (1+al/6, 1/(1-al/6), 1+al/6+k2*al**2, 1/(1-al/6+cP*al**2))
    spread = max(ms)/min(ms) - 1
    out[name] = (al, spread)
    Eb2 = (al + cE*al**2)*hw
    print(f"--- {name}, rough inputs: eps_inf {ei}, eps_s {es}, hw {hw} meV, m {mb} m_e, a {lat} A")
    print(f"1/eps* = {inv:.5f}, eps* = {1/inv:.2f}, sqrt(m Ry/hw) = {sqrt(mb*Ry/(hw*1e-3)):.3f}")
    print(f"alpha = {al:.4f}, alpha/6 = {al/6:.4f}, leading-order phonons alpha/2 = {al/2:.4f}")
    print(f"r_p = {rp*1e10:.2f} A, r_p/a = {rp*1e10/lat:.2f}")
    print(f"E_b order alpha = {al*hw:.3f} meV = {al*HW/kB:.1f} K")
    print(f"alpha^2 term = {cE*al**2*hw:.4f} meV, relative cE*alpha = {cE*al:.4f}")
    print(f"E_b to alpha^2 = {Eb2:.3f} meV; Pekar Gaussian binding = {al**2/(3*pi)*hw:.4f} meV")
    print(f"m*/m: 1+a/6 = {ms[0]:.4f}, 1/(1-a/6) = {ms[1]:.4f}")
    print(f"m*/m: series a^2 = {ms[2]:.4f}, inverse series a^2 = {ms[3]:.4f}")
    print(f"mass spread = {100*spread:.3f} %, m* (series a^2) = {ms[2]*mb:.4f} m_e")
    print(f"q_D = {qD*1e-10:.3f} 1/A, q_D r_p = {qD*rp:.2f}, cutoff factor = {cut:.4f}")
    print(f"dln(alpha)/dln(eps_inf) = {si:.2f}, dln(alpha)/dln(eps_s) = {ss:.2f}")
assert 0.065 < out['GaAs'][0] < 0.075
assert out['GaAs'][1] < 1e-3 and out['CdTe'][1] < 1e-2 and out['LiF'][1] > 1
assert out['LiF'][0] < 3*pi
print("tests ok")
```

Running it gives:

```
Universal numbers (units hw = r_p = 1)
Ry = 13.6057 eV; hbar^2/2m_e = 3.8100 eV A^2
P^2 coefficient of S/alpha = 0.1667, of N/alpha = 0.2500
two-phonon terms P=0: uncrossed 0.32769, crossed 0.18823
two-phonon P^2 terms: uncrossed 0.21133, crossed 0.11785
cE = 0.01592 (time), 0.01592 (momentum)
cP = 0.00415 (time), 0.00415 (momentum)
mass alpha^2 coefficient 1/36 - cP = 0.02363; 1/36 = 0.02778
leading-order cloud: charge fraction inside r_p = 0.2642, mean radius = 2.000 r_p
Pekar Gaussian beats -alpha above alpha = 3 pi = 9.425
six-mode model, at most eight phonons: coherent -2.0000 hw, diagonalized -2.1941 hw
q_D * a (fcc) = 6.1873
--- GaAs, rough inputs: eps_inf 11, eps_s 13, hw 36 meV, m 0.067 m_e, a 5.7 A
1/eps* = 0.01399, eps* = 71.50, sqrt(m Ry/hw) = 5.032
alpha = 0.0704, alpha/6 = 0.0117, leading-order phonons alpha/2 = 0.0352
r_p = 39.74 A, r_p/a = 6.97
E_b order alpha = 2.534 meV = 29.4 K
alpha^2 term = 0.0028 meV, relative cE*alpha = 0.0011
E_b to alpha^2 = 2.536 meV; Pekar Gaussian binding = 0.0189 meV
m*/m: 1+a/6 = 1.0117, 1/(1-a/6) = 1.0119
m*/m: series a^2 = 1.0118, inverse series a^2 = 1.0118
mass spread = 0.014 %, m* (series a^2) = 0.0678 m_e
q_D = 1.085 1/A, q_D r_p = 43.14, cutoff factor = 0.9852
dln(alpha)/dln(eps_inf) = -6.50, dln(alpha)/dln(eps_s) = 5.50
--- CdTe, rough inputs: eps_inf 7.1, eps_s 10, hw 21 meV, m 0.09 m_e, a 6.5 A
1/eps* = 0.04085, eps* = 24.48, sqrt(m Ry/hw) = 7.636
alpha = 0.3119, alpha/6 = 0.0520, leading-order phonons alpha/2 = 0.1559
r_p = 44.90 A, r_p/a = 6.91
E_b order alpha = 6.550 meV = 76.0 K
alpha^2 term = 0.0325 meV, relative cE*alpha = 0.0050
E_b to alpha^2 = 6.582 meV; Pekar Gaussian binding = 0.2168 meV
m*/m: 1+a/6 = 1.0520, 1/(1-a/6) = 1.0548
m*/m: series a^2 = 1.0543, inverse series a^2 = 1.0544
mass spread = 0.271 %, m* (series a^2) = 0.0949 m_e
q_D = 0.952 1/A, q_D r_p = 42.74, cutoff factor = 0.9851
dln(alpha)/dln(eps_inf) = -3.45, dln(alpha)/dln(eps_s) = 2.45
--- LiF, rough inputs: eps_inf 1.9, eps_s 9.0, hw 82 meV, m 0.85 m_e, a 4.0 A
1/eps* = 0.41520, eps* = 2.41, sqrt(m Ry/hw) = 11.876
alpha = 4.9309, alpha/6 = 0.8218, leading-order phonons alpha/2 = 2.4654
r_p = 7.39 A, r_p/a = 1.85
E_b order alpha = 404.333 meV = 4692.1 K
alpha^2 term = 31.7393 meV, relative cE*alpha = 0.0785
E_b to alpha^2 = 436.072 meV; Pekar Gaussian binding = 211.5402 meV
m*/m: 1+a/6 = 1.8218, 1/(1-a/6) = 5.6121
m*/m: series a^2 = 2.3963, inverse series a^2 = 3.5831
mass spread = 208.052 %, m* (series a^2) = 2.0368 m_e
q_D = 1.547 1/A, q_D r_p = 11.44, cutoff factor = 0.9445
dln(alpha)/dln(eps_inf) = -1.27, dln(alpha)/dln(eps_s) = 0.27
tests ok
```
